# The background constant in the Ewald energy of a charged cell: a program that tests the result

```python
"""Ewald energy of one point charge per cell with a uniform neutralizing background.

Result under test (lengths in any unit, xi in inverse length):
  xi = sum_{R!=0} erfc(eta R)/R + (4 pi/V) sum_{G!=0} exp(-G^2/4 eta^2)/G^2
       - 2 eta/sqrt(pi) - pi/(V eta^2)
is independent of eta; the energy is E = C q^2 xi/(2 eps).
R: lattice vectors, G: reciprocal vectors, V: cell volume, eta: splitting
parameter, C = e^2/(4 pi eps0), q: charge in e, eps: relative permittivity.
The reference is a direct sum of exp(-kappa r)/r with explicit background,
extrapolated to kappa = 0. It uses neither a Gaussian nor a reciprocal sum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

PI = np.pi


def lattice_vectors(cell, reach):
    n = np.arange(-reach, reach + 1)
    grid = np.stack(np.meshgrid(n, n, n, indexing="ij"), axis=-1).reshape(-1, 3)
    return grid @ cell


def nonzero_lengths(vectors):
    lengths = np.linalg.norm(vectors, axis=1)
    return lengths[lengths > 1e-10]


def reciprocal_cell(cell):
    return 2 * PI * np.linalg.inv(cell).T


def ewald_pieces(cell, eta, reach=12):
    """Real sum, reciprocal sum, self term, background constant."""
    volume = abs(np.linalg.det(cell))
    r = nonzero_lengths(lattice_vectors(cell, reach))
    g = nonzero_lengths(lattice_vectors(reciprocal_cell(cell), reach))
    real = np.sum(erfc(eta * r) / r)
    recip = 4 * PI / volume * np.sum(np.exp(-g**2 / (4 * eta**2)) / g**2)
    return np.array([real, recip, -2 * eta / np.sqrt(PI), -PI / (volume * eta**2)])


def ewald_potential(point, cell, eta, with_constant=True, reach=12):
    """Potential of unit charges plus background at a point off the lattice."""
    volume = abs(np.linalg.det(cell))
    r = np.linalg.norm(point - lattice_vectors(cell, reach), axis=1)
    gvec = lattice_vectors(reciprocal_cell(cell), reach)
    g2 = np.sum(gvec**2, axis=1)
    keep = g2 > 1e-10
    waves = np.cos(gvec[keep] @ point) * np.exp(-g2[keep] / (4 * eta**2)) / g2[keep]
    value = np.sum(erfc(eta * r) / r) + 4 * PI / volume * np.sum(waves)
    return value - PI / (volume * eta**2) if with_constant else value


KAPPAS = np.array([0.6, 0.8, 1.0, 1.2])  # for cells of volume near one


def extrapolate_to_unscreened(values):
    """Cubic interpolation in kappa^2, evaluated at kappa = 0."""
    return np.polyfit(KAPPAS**2, values, 3)[-1]


def screened_reference(cell):
    volume = abs(np.linalg.det(cell))
    r = nonzero_lengths(lattice_vectors(cell, 45))
    values = []
    for kappa in KAPPAS:
        space_integral = quad(lambda x: 4 * PI * x * np.exp(-kappa * x), 0, np.inf,
                              epsabs=1e-11, epsrel=1e-11)[0]
        point_point = np.sum(np.exp(-kappa * r) / r)
        point_background = -2 * space_integral / volume
        background_background = space_integral / volume
        # -kappa: screened minus bare self-potential; it vanishes in the limit
        # and leaves a remainder that is a power series in kappa^2
        values.append(point_point + point_background + background_background - kappa)
    return extrapolate_to_unscreened(values)


# ---------- tests of the central formula ----------
cubic = np.eye(3)
triclinic = np.array([[1.0, 0.0, 0.0], [0.2, 1.05, 0.0], [0.1, -0.15, 0.95]])
reference = {}
for name, cell in (("cubic", cubic), ("triclinic", triclinic)):
    reference[name] = screened_reference(cell)
    complete, incomplete = [], []
    for eta in (1.5, 2.0, 3.0, 4.0):
        pieces = ewald_pieces(cell, eta)
        complete.append(pieces.sum())
        incomplete.append(pieces[:3].sum())
    assert np.ptp(complete) < 1e-10
    assert abs(complete[0] - reference[name]) < 1e-5  # extrapolation error
    assert np.ptp(incomplete) > 0.5  # omission destroys the invariance
madelung = -ewald_pieces(cubic, 2.0).sum()
triclinic_xi = ewald_pieces(triclinic, 2.0).sum()

# Fourier transform of erfc(eta r)/r, including its zero-wavevector limit
eta_test = 1.7
mean_integral = quad(lambda r: 4 * PI * r * erfc(eta_test * r), 0, 8)[0]
assert abs(mean_integral - PI / eta_test**2) < 1e-8
for g_test in (0.8, 5.0):
    transform = quad(lambda r: 4 * PI * np.sin(g_test * r) / g_test
                     * erfc(eta_test * r), 0, 8)[0]
    closed = 4 * PI / g_test**2 * (1 - np.exp(-g_test**2 / (4 * eta_test**2)))
    assert abs(transform - closed) < 1e-8

# Poisson summation, which makes the derivative in eta vanish
r2 = np.sum(lattice_vectors(triclinic, 12)**2, axis=1)
g2 = np.sum(lattice_vectors(reciprocal_cell(triclinic), 12)**2, axis=1)
vol_tri = abs(np.linalg.det(triclinic))
gauss_real = np.sum(np.exp(-eta_test**2 * r2))
gauss_recip = PI**1.5 / (vol_tri * eta_test**3) * np.sum(np.exp(-g2 / (4 * eta_test**2)))
assert abs(gauss_real - gauss_recip) < 1e-10

# Away from the charges the potential obeys Laplacian(psi) = 4 pi/V
probe, step = np.array([0.40, 0.30, 0.45]), 0.002
laplacian = -6 * ewald_potential(probe, cubic, 2.0)
for axis in np.eye(3):
    laplacian += ewald_potential(probe + step * axis, cubic, 2.0)
    laplacian += ewald_potential(probe - step * axis, cubic, 2.0)
laplacian /= step**2
assert abs(laplacian - 4 * PI) < 2e-3  # finite-difference error
assert abs(ewald_potential(probe, cubic, 1.5) - ewald_potential(probe, cubic, 3.5)) < 1e-10

# Neutral pair (+1 at corner, -1 at centre): the constant cancels
centre = np.array([0.5, 0.5, 0.5])
pair = [ewald_pieces(cubic, eta)[:3].sum()
        - ewald_potential(centre, cubic, eta, with_constant=False)
        for eta in (1.5, 3.0)]
vectors = lattice_vectors(cubic, 45)
r_same = nonzero_lengths(vectors)
r_other = np.linalg.norm(vectors - centre, axis=1)
pair_reference = extrapolate_to_unscreened(
    [np.sum(np.exp(-k * r_same) / r_same) - k
     - np.sum(np.exp(-k * r_other) / r_other) for k in KAPPAS])
assert abs(pair[0] - pair[1]) < 1e-10
assert abs(pair[0] - pair_reference) < 1e-5

# ---------- worked example: rough typical values for GaAs ----------
coulomb = const.e / (4 * PI * const.epsilon_0) * 1e9  # eV nm
lattice_constant, eps_static, eps_clamped = 0.565, 13.0, 11.0
charge, temperature = 2, 300.0
length = 3 * lattice_constant
volume = length**3
prefactor = coulomb * charge**2 / (2 * eps_static)  # eV nm

print("Dimensionless tests, unit cell length 1")
print(f"Madelung constant alpha, Ewald       = {madelung:.6f}")
print(f"alpha, screened direct sum           = {-reference['cubic']:.6f}")
print(f"xi triclinic, Ewald                  = {triclinic_xi:.6f}")
print(f"xi triclinic, screened direct sum    = {reference['triclinic']:.6f}")
print(f"neutral pair energy, no constant     = {pair[0]:.6f}")
print(f"neutral pair, screened direct sum    = {pair_reference:.6f}")
print(f"Laplacian of potential (4 pi={4*PI:.4f}) = {laplacian:.4f}")
print("GaAs example, rough inputs")
print(f"lattice constant = {lattice_constant:.3f} nm, cell length L = {length:.3f} nm")
print(f"cell volume = {volume:.3f} nm^3, charge = +{charge} e, eps = {eps_static:.0f}")
print(f"C = {coulomb:.5f} eV nm, C q^2/(2 eps) = {prefactor:.5f} eV nm")
print("eta(1/nm)  real    recip    self     const    total   no const (eV)")
totals = []
for eta in (1.0, 1.5, 2.0, 3.0):
    parts = prefactor * ewald_pieces(length * cubic, eta)
    totals.append(parts.sum())
    print(f"{eta:5.1f}  " + " ".join(f"{p:8.4f}" for p in parts)
          + f" {parts.sum():8.4f} {parts[:3].sum():8.4f}")
energy = totals[0]
assert np.ptp(totals) < 1e-10
assert abs(energy - prefactor * reference["cubic"] / length) < 1e-5

# Cell-size series: fixed eta, and eta scaled with 1/L
sizes = lattice_constant * np.array([2, 3, 4])
eta_fixed, eta_times_length = 1.0, 2.0
full, missing, scaled = [], [], []
for size in sizes:
    pieces = prefactor * ewald_pieces(size * cubic, eta_fixed)
    full.append(pieces.sum())
    missing.append(pieces[:3].sum())
    scaled.append(prefactor * ewald_pieces(size * cubic, eta_times_length / size)[:3].sum())
fit_full, fit_missing, fit_scaled = (np.polyfit(1 / sizes, y, 1)
                                     for y in (full, missing, scaled))
excess = np.array(missing) - prefactor * reference["cubic"] / sizes
excess_power = np.polyfit(np.log(sizes), np.log(excess), 1)[0]
false_alpha = -fit_scaled[0] / prefactor
assert abs(fit_full[1]) < 1e-9 and abs(fit_scaled[1]) < 1e-9
assert abs(fit_missing[1]) > 0.05
assert abs(excess_power + 3) < 1e-3
assert abs(false_alpha - (-reference["cubic"] - PI / eta_times_length**2)) < 1e-5
print(f"Cell sizes at eta = {eta_fixed:.1f} 1/nm: L (nm), total, no const (eV)")
for size, good, bad in zip(sizes, full, missing):
    print(f"{size:7.3f} {good:9.4f} {bad:9.4f}")
print(f"line in 1/L, limit with constant     = {abs(fit_full[1]):.4f} eV")
print(f"line in 1/L, limit without constant  = {fit_missing[1]:.4f} eV")
print(f"power of L in the false energy       = {excess_power:.3f}")
print(f"false alpha without const, eta L = {eta_times_length:.0f} : {false_alpha:.4f}")

# ---------- effects neglected by the point-charge model ----------
width, screening_length = 0.1, 0.1  # nm, illustrative; GaAs screening length is nearer 0.05-0.06
kappa_s = 1 / screening_length


def inverse_eps(k):
    return 1 - (1 - 1 / eps_static) * kappa_s**2 / (k**2 + kappa_s**2)


g = nonzero_lengths(lattice_vectors(2 * PI / length * cubic, 22))
periodic = 4 * PI / volume * np.sum(inverse_eps(g) * np.exp(-g**2 * width**2) / g**2)
isolated = 2 / PI * quad(lambda k: inverse_eps(k) * np.exp(-k**2 * width**2),
                         0, 80, epsabs=1e-11, limit=200)[0]
width_term = 4 * PI * width**2 / (eps_static * volume)
screening_term = -(1 - 1 / eps_static) * 4 * PI / (volume * kappa_s**2)
predicted = -madelung / (length * eps_static) + width_term + screening_term
assert abs(periodic - isolated - predicted) < 2e-6  # exponentially small image terms
to_ev = coulomb * charge**2 / 2

carrier_density = 1e16  # cm^-3
electron_mass_ratio = 0.07  # rough
thermal = const.k * temperature
debye = 1e9 * np.sqrt(eps_static * const.epsilon_0 * thermal
                      / (const.e**2 * carrier_density * 1e6))
band_density = 2e-6 * (electron_mass_ratio * const.m_e * thermal
                       / (2 * PI * const.hbar**2))**1.5
carrier_shift = -prefactor / debye
# screened minus bare self-potential equals minus the inverse screening length
self_shift = -2 / PI * quad(lambda k: 1 / (1 + k**2), 0, np.inf)[0] / debye
assert abs(prefactor * self_shift - carrier_shift) < 1e-9
clamped_energy = energy * eps_static / eps_clamped

print("Neglected effects, illustrative inputs (screening length too long for GaAs)")
print(f"charge width s = {width:.2f} nm, screening length = {screening_length:.2f} nm")
print(f"shift from charge width              = {to_ev*width_term:.4f} eV")
print(f"shift from short-range screening     = {to_ev*screening_term:.4f} eV")
print(f"energy with both, sum minus integral = {to_ev*(periodic-isolated):.4f} eV")
print(f"energy with clamped ions, eps = {eps_clamped:.0f}   = {clamped_energy:.4f} eV")
print(f"carriers = {carrier_density:.0e} cm^-3, T = {temperature:.0f} K, "
      f"mass = {electron_mass_ratio:.2f} m_e")
print(f"Debye length                         = {debye:.1f} nm")
print(f"carrier shift of isolated defect, linear-screening estimate = {carrier_shift:.4f} eV")
print(f"carrier density / band density       = {carrier_density/band_density:.3f}")
print(f"thermal energy kT                    = {thermal/const.e:.4f} eV")
print(f"finite-cell correction to add, -E    = {-energy:.4f} eV")
print("all tests passed")
```

Printed output:

```
Dimensionless tests, unit cell length 1
Madelung constant alpha, Ewald       = 2.837297
alpha, screened direct sum           = 2.837298
xi triclinic, Ewald                  = -2.844934
xi triclinic, screened direct sum    = -2.844934
neutral pair energy, no constant     = -2.035362
neutral pair, screened direct sum    = -2.035362
Laplacian of potential (4 pi=12.5664) = 12.5662
GaAs example, rough inputs
lattice constant = 0.565 nm, cell length L = 1.695 nm
cell volume = 4.870 nm^3, charge = +2 e, eps = 13
C = 1.43996 eV nm, C q^2/(2 eps) = 0.22153 eV nm
eta(1/nm)  real    recip    self     const    total   no const (eV)
  1.0    0.0138   0.0083  -0.2500  -0.1429  -0.3708  -0.2279
  1.5    0.0003   0.0674  -0.3750  -0.0635  -0.3708  -0.3073
  2.0    0.0000   0.1648  -0.4999  -0.0357  -0.3708  -0.3351
  3.0    0.0000   0.3950  -0.7499  -0.0159  -0.3708  -0.3549
Cell sizes at eta = 1.0 1/nm: L (nm), total, no const (eV)
  1.130   -0.5562   -0.0739
  1.695   -0.3708   -0.2279
  2.260   -0.2781   -0.2178
line in 1/L, limit with constant     = 0.0000 eV
line in 1/L, limit without constant  = -0.3991 eV
power of L in the false energy       = -3.000
false alpha without const, eta L = 2 : 2.0519
Neglected effects, illustrative inputs (screening length too long for GaAs)
charge width s = 0.10 nm, screening length = 0.10 nm
shift from charge width              = 0.0057 eV
shift from short-range screening     = -0.0686 eV
energy with both, sum minus integral = -0.4337 eV
energy with clamped ions, eps = 11   = -0.4383 eV
carriers = 1e+16 cm^-3, T = 300 K, mass = 0.07 m_e
Debye length                         = 43.1 nm
carrier shift of isolated defect, linear-screening estimate = -0.0051 eV
carrier density / band density       = 0.022
thermal energy kT                    = 0.0259 eV
finite-cell correction to add, -E    = 0.3708 eV
all tests passed
```
